**Dilution of a constant-volume sulfuric acid bath by peroxide additions**

The program tests the retained acid share φ_n = (1 + βr)^(−n), where n is the number of additions, r is the added volume divided by the bath volume, and β is the volume of water finally left per volume of peroxide solution. It asserts that this share, the acid mass fraction, the first addition below the floor and the total overflow agree with a simulation that follows the mass of each species. It also asserts the slow-dosing and growing-bath limits, the small effect of overflow before decomposition, and a mass recursion that does not need additive volumes. For a 40 L bath of 96 percent acid receiving 0.25 L of 30 percent peroxide every 10 minutes, the output gives β = 0.9534 and a first crossing below 80 percent at addition 53, after 8.83 h. With rough coefficients, and with evaporation held throughout at its rate near the floor, contraction, thermal expansion and evaporation move the crossing separately to additions 55, 50 and 57, while drag-out leaves it at 53. These four effects together give addition 55.

## Verification by program

```python
# Dilution of a constant-volume sulfuric acid bath by repeated peroxide additions.
# Result under test: retained share of original acid = (1 + beta*r)**(-n).
# r = added volume / bath volume; n = number of additions;
# beta = volume of water finally left by one volume of peroxide solution.
# Assumptions of the formula: complete decomposition, additive volumes,
# perfect mixing, then overflow. Masses in kg, volumes in L, densities in kg/L.
# A separate species-by-species simulation supplies the comparison.
import math
import numpy as np
import sympy as sp
from scipy import constants as const

# Standard atomic weights, g/mol
M_H, M_O, M_S = 1.008, 15.999, 32.06
M_WATER = 2*M_H + M_O
M_PEROXIDE = 2*M_H + 2*M_O
M_ACID = 2*M_H + M_S + 4*M_O

# Rough typical process inputs
BATH, SPIKE = 40.0, 0.25
RHO_ACID, RHO_PEROXIDE, RHO_WATER = 1.84, 1.11, 1.00
W_ACID, W_PEROXIDE, W_FLOOR = 0.96, 0.30, 0.80
INTERVAL_MIN, BATH_C, ROOM_C = 10.0, 130.0, 25.0

# Atom balance: columns are H2O2 consumed, H2O formed, O2 formed
balance = sp.Matrix([[2, -2, 0], [2, -1, -2]]).nullspace()[0]
water_yield = float(balance[1]/balance[0])
oxygen_yield = float(balance[2]/balance[0])


def liquid_volume(acid, water, contraction=0.0, expansion=1.0):
    """Volume of H2SO4 plus water, built from supplied acid and extra water."""
    supplied = acid/W_ACID
    extra = acid + water - supplied
    volume = supplied/RHO_ACID + extra/RHO_WATER
    volume -= contraction*supplied*extra/(supplied + extra)
    return expansion*volume


def run_bath(count, spike=SPIKE, contraction=0.0, expansion=1.0,
             evaporated=0.0, drag=0.0, early_overflow=False):
    """Follow species masses; return mass fractions, acid masses, overflow."""
    supplied = BATH*RHO_ACID/expansion
    acid, water = supplied*W_ACID, supplied*(1 - W_ACID)
    fractions, acids, overflow = [acid/(acid + water)], [acid], 0.0
    for _ in range(count):
        before = liquid_volume(acid, water, contraction, expansion)
        keep = 1 - drag/before
        acid, water = acid*keep, water*keep
        before = liquid_volume(acid, water, contraction, expansion)
        peroxide = spike*RHO_PEROXIDE*W_PEROXIDE
        water += spike*RHO_PEROXIDE*(1 - W_PEROXIDE)
        if early_overflow:
            volume = before + expansion*spike
            keep = min(1.0, BATH/volume)
            overflow += max(0.0, volume - BATH)
            acid, water, peroxide = acid*keep, water*keep, peroxide*keep
        water += peroxide/M_PEROXIDE*water_yield*M_WATER
        water -= evaporated
        if not early_overflow:
            volume = liquid_volume(acid, water, contraction, expansion)
            keep = min(1.0, BATH/volume)
            overflow += max(0.0, volume - BATH)
            acid, water = acid*keep, water*keep
        fractions.append(acid/(acid + water))
        acids.append(acid)
    return np.array(fractions), np.array(acids), overflow


def mass_fraction(share):
    return (RHO_ACID*W_ACID*share
            / (RHO_ACID*share + RHO_WATER*(1 - share)))


def first_below(fractions):
    below = np.flatnonzero(fractions < W_FLOOR)
    assert len(below) > 0
    return int(below[0])


# Closed-form results
r = SPIKE/BATH
residue = 1 - W_PEROXIDE*M_O/M_PEROXIDE
beta = RHO_PEROXIDE/RHO_WATER*residue
water_per_spike = SPIKE*RHO_PEROXIDE*residue
share_floor = (W_FLOOR*RHO_WATER
               / (RHO_ACID*(W_ACID - W_FLOOR) + W_FLOOR*RHO_WATER))
n_real = math.log(1/share_floor)/math.log1p(beta*r)
n_floor = math.ceil(n_real)

# Species simulation against closed forms
LONG = 100
w_sim, acid_sim, _ = run_bath(LONG)
steps = np.arange(LONG + 1)
share = (1 + beta*r)**(-steps)
assert np.allclose(acid_sim/acid_sim[0], share, rtol=1e-11)
assert np.allclose(w_sim, mass_fraction(share), rtol=1e-11)
assert first_below(w_sim) == n_floor
_, acid_end, overflow = run_bath(n_floor)
assert math.isclose(overflow, n_floor*beta*SPIKE, rel_tol=1e-10)

# Slow dosing and growing-bath limits
PARTS = 200
_, acid_slow, _ = run_bath(n_floor*PARTS, spike=SPIKE/PARTS)
share_slow = math.exp(-n_floor*beta*r)
assert abs(acid_slow[-1]/acid_slow[0]/share_slow - 1) < 1e-5
share_growing = 1/(1 + n_floor*beta*r)
assert share_slow < share[n_floor] < share_growing
n_growing = (1/share_floor - 1)/(beta*r)
w_dump, _, _ = run_bath(1, spike=n_growing*SPIKE)
assert math.isclose(w_dump[-1], W_FLOOR, rel_tol=1e-11)

# Overflow before decomposition: small offset, not a change of beta to one
w_early, acid_early, _ = run_bath(LONG, early_overflow=True)
early_ratio = acid_early[n_floor]/acid_sim[n_floor]
wrong_ratio = (1 + r)**(-n_floor)/share[n_floor]
assert abs(early_ratio - 1) < 0.1*abs(wrong_ratio - 1)

# Rough coefficients for neglected effects
CONTRACTION = 0.30       # L/kg, for strong acid mixed with water
ALPHA = 5.5e-4           # 1/K, liquid thermal expansion
VAPOR_TORR = 50.0        # water pressure near the acid-strength floor
TRANSFER = 5e-3          # m/s, exhausted open surface
SURFACE = 0.12           # m2
FILM_UM, WAFERS, DIAMETER_M = 50.0, 50, 0.200
HALF_LIFE_MIN = 5.0
expansion = 1 + ALPHA*(BATH_C - ROOM_C)
vapor_pa = VAPOR_TORR*const.torr
temperature = const.convert_temperature(BATH_C, 'Celsius', 'Kelvin')
surface_mol = (TRANSFER*SURFACE*vapor_pa/(const.R*temperature)
               * INTERVAL_MIN*60)
peroxide_mol = SPIKE*RHO_PEROXIDE*W_PEROXIDE*1000/M_PEROXIDE
oxygen_mol = peroxide_mol*oxygen_yield
carried_mol = oxygen_mol*vapor_pa/(const.atm - vapor_pa)
evaporated = (surface_mol + carried_mol)*M_WATER/1000
drag = WAFERS*2*math.pi*(DIAMETER_M/2)**2*FILM_UM*1e-6*1000

w_contract, _, _ = run_bath(LONG, contraction=CONTRACTION)
w_hot, _, _ = run_bath(LONG, expansion=expansion)
w_evap, _, _ = run_bath(LONG, evaporated=evaporated)
w_drag, _, _ = run_bath(LONG, drag=drag)
w_all, _, _ = run_bath(LONG, contraction=CONTRACTION, expansion=expansion,
                       evaporated=evaporated, drag=drag)
assert w_contract[n_floor] > w_sim[n_floor]
assert w_hot[n_floor] < w_sim[n_floor]
assert w_evap[n_floor] > w_sim[n_floor]
assert drag < beta*SPIKE
assert abs(w_drag[n_floor] - w_sim[n_floor]) < 0.002

# General mass recursion, tested with contraction and expansion together
w_general, _, _ = run_bath(LONG, contraction=CONTRACTION,
                           expansion=expansion)
w_next = W_ACID
for step in range(LONG):
    density = 1/liquid_volume(w_next, 1 - w_next, CONTRACTION, expansion)
    w_next /= 1 + water_per_spike/(density*BATH)
    assert math.isclose(w_next, w_general[step + 1], rel_tol=1e-10)

# Upper size of acid tied up by peroxide left just before an addition
left = 2**(-INTERVAL_MIN/HALF_LIFE_MIN)
left_mol = peroxide_mol*left/(1 - left)
bath_mass = acid_end[-1]/w_sim[n_floor]
tied_percent = 100*left_mol*M_ACID/1000/bath_mass

# Oxygen volume at room temperature and one atmosphere
room_kelvin = const.convert_temperature(ROOM_C, 'Celsius', 'Kelvin')
oxygen_litre = oxygen_mol*const.R*room_kelvin/const.atm*1000

print("INPUTS (rough typical values)")
print(f"Bath volume: {BATH:.1f} L; addition: {SPIKE:.2f} L")
print(f"Interval: {INTERVAL_MIN:.0f} min; bath: {BATH_C:.0f} C")
print(f"Densities acid, peroxide, water: {RHO_ACID:.2f}, "
      f"{RHO_PEROXIDE:.2f}, {RHO_WATER:.2f} kg/L")
print(f"Acid, peroxide, floor: {100*W_ACID:.0f}, "
      f"{100*W_PEROXIDE:.0f}, {100*W_FLOOR:.0f} wt%")
print(f"Molar masses H2O2, H2O, O: {M_PEROXIDE:.3f}, "
      f"{M_WATER:.3f}, {M_O:.3f} g/mol")
print("ONE ADDITION")
print(f"Volume ratio r: {r:.5f}")
print(f"Liquid mass fraction left: {residue:.4f}")
print(f"Water left: {1000*water_per_spike:.1f} g")
print(f"beta: {beta:.4f}; beta*r: {beta*r:.6f}")
print(f"Retention factor: {1/(1 + beta*r):.6f}")
print(f"H2O2 added: {peroxide_mol:.3f} mol")
print(f"O2 released: {oxygen_mol:.3f} mol")
print(f"O2 volume at {ROOM_C:.0f} C, 1 atm: {oxygen_litre:.1f} L")
print("BATH HISTORY: n, acid share, H2SO4 g/L, wt%")
for n in sorted({0, 1, 10, 20, 30, 40, n_floor - 1, n_floor}):
    print(f"{n:3d}  {share[n]:.4f}  {1000*acid_sim[n]/BATH:.1f}  "
          f"{100*w_sim[n]:.2f}")
print("FLOOR AND TOTALS")
print(f"Acid share at floor: {share_floor:.4f}")
print(f"Real-valued n at floor: {n_real:.2f}")
print(f"First addition below floor: {n_floor}")
print(f"Time, first at one interval: {n_floor*INTERVAL_MIN/60:.2f} h")
print(f"Peroxide solution added: {n_floor*SPIKE:.2f} L")
print(f"Overflow: {overflow:.2f} L")
print(f"H2SO4 at start: {acid_end[0]:.2f} kg")
print(f"H2SO4 lost: {acid_end[0] - acid_end[-1]:.2f} kg")
print(f"Share, slow dosing: {share_slow:.4f}")
print(f"Share, growing bath: {share_growing:.4f}")
print(f"Growing-bath n at floor: {n_growing:.2f}")
print("NEGLECTED EFFECTS (rough estimates)")
print(f"Contraction coefficient: {CONTRACTION:.2f} L/kg")
print(f"Expansion: {ALPHA:.1e} /K; volume factor: {expansion:.4f}")
print(f"Water pressure: {VAPOR_TORR:.0f} Torr; area: {SURFACE:.2f} m2")
print(f"Mass-transfer coefficient: {1000*TRANSFER:.1f} mm/s")
print(f"Surface evaporation: {surface_mol*M_WATER:.1f} g/interval")
print(f"Water carried by O2: {carried_mol*M_WATER:.1f} g/interval")
print(f"Wafers: {WAFERS}, {1000*DIAMETER_M:.0f} mm; film: {FILM_UM:.0f} um")
print(f"Drag-out per batch and interval: {drag:.3f} L")
print(f"Effect: wt% after {n_floor}; first n below floor")
for name, values in [("Contraction", w_contract), ("Expansion", w_hot),
                     ("Evaporation", w_evap), ("Drag-out", w_drag),
                     ("Early overflow", w_early), ("First four", w_all)]:
    print(f"{name}: {100*values[n_floor]:.2f}; {first_below(values)}")
print(f"Early/late overflow acid ratio: {early_ratio:.5f}")
print(f"Ratio if beta were set to 1: {wrong_ratio:.5f}")
print(f"Peroxide half-life: {HALF_LIFE_MIN:.0f} min; left: {left_mol:.3f} mol")
print(f"Acid tied up just before an addition, upper size: {tied_percent:.2f} wt% points")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values)
Bath volume: 40.0 L; addition: 0.25 L
Interval: 10 min; bath: 130 C
Densities acid, peroxide, water: 1.84, 1.11, 1.00 kg/L
Acid, peroxide, floor: 96, 30, 80 wt%
Molar masses H2O2, H2O, O: 34.014, 18.015, 15.999 g/mol
ONE ADDITION
Volume ratio r: 0.00625
Liquid mass fraction left: 0.8589
Water left: 238.3 g
beta: 0.9534; beta*r: 0.005959
Retention factor: 0.994077
H2O2 added: 2.448 mol
O2 released: 1.224 mol
O2 volume at 25 C, 1 atm: 29.9 L
BATH HISTORY: n, acid share, H2SO4 g/L, wt%
  0  1.0000  1766.4  96.00
  1  0.9941  1755.9  95.69
 10  0.9423  1664.5  92.91
 20  0.8880  1568.5  89.84
 30  0.8368  1478.0  86.80
 40  0.7885  1392.8  83.79
 52  0.7342  1297.0  80.22
 53  0.7299  1289.3  79.92
FLOOR AND TOTALS
Acid share at floor: 0.7310
Real-valued n at floor: 52.74
First addition below floor: 53
Time, first at one interval: 8.83 h
Peroxide solution added: 13.25 L
Overflow: 12.63 L
H2SO4 at start: 70.66 kg
H2SO4 lost: 19.09 kg
Share, slow dosing: 0.7292
Share, growing bath: 0.7600
Growing-bath n at floor: 61.76
NEGLECTED EFFECTS (rough estimates)
Contraction coefficient: 0.30 L/kg
Expansion: 5.5e-04 /K; volume factor: 1.0577
Water pressure: 50 Torr; area: 0.12 m2
Mass-transfer coefficient: 5.0 mm/s
Surface evaporation: 12.9 g/interval
Water carried by O2: 1.6 g/interval
Wafers: 50, 200 mm; film: 50 um
Drag-out per batch and interval: 0.157 L
Effect: wt% after 53; first n below floor
Contraction: 80.49; 55
Expansion: 79.03; 50
Evaporation: 80.87; 57
Drag-out: 79.86; 53
Early overflow: 79.92; 53
First four: 80.53; 55
Early/late overflow acid ratio: 0.99962
Ratio if beta were set to 1: 0.98476
Peroxide half-life: 5 min; left: 0.816 mol
Acid tied up just before an addition, upper size: 0.12 wt% points
ALL CHECKS PASSED
```
